**Numerical test of Arrhenius curvature as a signed variance of barriers**

The program tests $d^2\ln R/d\beta^2=s\,\mathrm{Var}(E)+\langle c\rangle$, where $R$ is the film rate, $\beta=1/(k_BT)$, and $s$ is $+1$ for parallel channels and $-1$ for series steps. $E$ is a step's local barrier, $c$ its own curvature, and the weights are proportional to its rate to the power $s$. For three channels, it asserts that finite differences of explicit sums, diffusion balances and a site cycle agree with the formula; the largest error is $9.1\times10^{-11}$ in units of eV or eV². It also asserts the law for the motion of the weights and that the integrated variance equals the barrier span, 1.5 eV here. In the silicon growth model, the curvature is 0.245 eV² at the parallel crossover and −0.886 eV² at the series crossover. It changes sign at 943.7 K and again at 1525 K, where the temperature-dependent transport prefactor overturns the simple rule. Further assertions compare the formulas for half-order kinetics, plug-flow depletion, an arrival factor, barrier spread and thermometer offset with finite differences.

## Verification by program

```python
# Result under test: on an Arrhenius plot (ln R against beta = 1/(kB T)),
#   curvature = sign * Var(E) + mean(c),
# sign = +1 for parallel channels, -1 for series resistances.
# E = -d ln r/d beta is the local barrier of a channel (eV),
# c = d^2 ln r/d beta^2 its own curvature (eV^2), zero for pure Arrhenius.
# Weights are proportional to r**sign. Film rates are in nm/min.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

kB = const.physical_constants['Boltzmann constant in eV/K'][0]


def beta_of(T):
    return 1.0 / (kB * T)


def slope(f, b, h=0.01):
    return (f(b - 2*h) - 8*f(b - h) + 8*f(b + h) - f(b + 2*h)) / (12*h)


def bend(f, b, h=0.01):
    return (-f(b + 2*h) + 16*f(b + h) - 30*f(b)
            + 16*f(b - h) - f(b - 2*h)) / (12*h*h)


def weights(sign, log_rates):
    x = sign * np.asarray(log_rates, dtype=float)
    w = np.exp(x - x.max())
    return w / w.sum()


def law(sign, log_rates, E, c):
    """Apparent barrier and curvature from the derived formula."""
    w, E, c = weights(sign, log_rates), np.asarray(E), np.asarray(c)
    mean = w @ E
    return mean, sign * (w @ (E - mean)**2) + w @ c


# ---- General tests with three pure Arrhenius channels ----
E3 = np.array([0.4, 1.1, 1.9])
L3 = np.array([0.3, 0.1, -0.4])


def logs3(b):
    return L3 - E3 * b


def parallel3(b):
    return np.log(np.exp(logs3(b)).sum())


def layers3(b):
    # two diffusion layers, then an irreversible first-order reaction
    g1, g2, k = np.exp(logs3(b))
    conc = np.linalg.solve([[g1 + g2, -g2], [-g2, g2 + k]], [g1, 0.0])
    return np.log(k * conc[1])


def cycle3(b):
    # one site passing irreversibly through three states
    k1, k2, k3 = np.exp(logs3(b))
    M = [[-k1, 0.0, k3], [k1, -k2, 0.0], [1.0, 1.0, 1.0]]
    p = np.linalg.solve(M, [0.0, 0.0, 1.0])
    return np.log(k1 * p[0])


worst = 0.0
for b in (-1.0, 0.0, 1.5):
    for sign, f in ((1, parallel3), (-1, layers3), (-1, cycle3)):
        mean, curv = law(sign, logs3(b), E3, np.zeros(3))
        err = max(abs(slope(f, b) + mean), abs(bend(f, b) - curv))
        worst = max(worst, err)
        assert err < 1e-6
        assert sign * bend(f, b) > 0
        w = weights(sign, logs3(b))
        dw = slope(lambda x: weights(sign, logs3(x)), b)
        assert np.allclose(dw, sign * w * (mean - E3), atol=1e-7)

grid = np.linspace(-80, 80, 16001)
areas = []
for sign in (1, -1):
    v = [sign * law(sign, logs3(b), E3, np.zeros(3))[1] for b in grid]
    areas.append(sum(v) * (grid[1] - grid[0]))
    assert abs(areas[-1] - (E3.max() - E3.min())) < 1e-6

# ---- Example: two kinds of site behind a gas boundary layer ----
T_ref = 900.0                       # K
E_a, E_b = 1.0, 2.0                 # eV
rate_a, rate_b = 3.0, 10.0          # nm/min at T_ref
pressure, fraction = 20.0, 0.004    # Torr, precursor mole fraction
D_ref, layer = 0.6, 2.0             # cm2/s at 273.15 K, 760 Torr; cm
solid_density = 5.0e22              # atoms per cm3
b_ref = beta_of(T_ref)


def site_rates(b):
    return np.array([rate_a * np.exp(-E_a * (b - b_ref)),
                     rate_b * np.exp(-E_b * (b - b_ref))])


def transport(b, p=pressure):
    T = 1.0 / (kB * b)
    D = D_ref * 1e-4 * (T / 273.15)**1.75 * 760.0 / p
    conc = fraction * p * const.torr / (const.k * T)
    return D * conc / (layer * 1e-2) / (solid_density * 1e6) * 1e9 * 60


def film(b, order=1.0):
    # solve supply = consumption for the relative surface concentration
    k, g = site_rates(b).sum(), transport(b)
    s = brentq(lambda x: g * (1 - x) - k * x**order, 0.0, 1.0,
               xtol=1e-15, rtol=1e-15)
    return k * s**order


def log_film(b):
    return np.log(film(b))


def log_surface(b):
    return np.log(site_rates(b).sum())


def parts(b):
    Es, cs = law(1, np.log(site_rates(b)), [E_a, E_b], [0.0, 0.0])
    n, kT = 0.75, 1.0 / b
    return Es, cs, n * kT, n * kT**2


def network_law(b):
    Es, cs, Eg, cg = parts(b)
    return law(-1, [log_surface(b), np.log(transport(b))],
               [Es, Eg], [cs, cg])


b_par = b_ref + np.log(rate_b / rate_a) / (E_b - E_a)
T_par = 1 / (kB * b_par)
T_ser = brentq(lambda T: log_surface(beta_of(T))
               - np.log(transport(beta_of(T))), 950, 1300)
b_ser = beta_of(T_ser)
assert abs(site_rates(b_par)[0] / site_rates(b_par)[1] - 1) < 1e-10
assert abs(transport(b_ser, 40.0) / transport(b_ser) - 1) < 1e-12
assert abs(bend(log_surface, b_par) - (E_b - E_a)**2 / 4) < 1e-6

half = 2 * np.arccosh(np.sqrt(2)) / (E_b - E_a)
for b in (b_par - half, b_par + half):
    assert abs(bend(log_surface, b) - (E_b - E_a)**2 / 8) < 1e-6


def bend_T(T):
    return bend(log_film, beta_of(T))


T_inf1 = brentq(bend_T, T_par, T_ser)
T_inf2 = brentq(bend_T, 1300, 1680)
assert bend_T(T_inf2 + 50) > 0 > bend_T(T_inf2 - 50)

print('Largest error, three-channel tests: %.1e (eV, eV^2)' % worst)
print('Integrated variance, parallel: %.4f eV' % areas[0])
print('Integrated variance, series: %.4f eV' % areas[1])
print('Barrier span of these channels: %.4f eV' % (E3.max() - E3.min()))
print('Site barriers: %.1f and %.1f eV' % (E_a, E_b))
print('Site rates at %.0f K: %.1f and %.1f nm/min'
      % (T_ref, rate_a, rate_b))
print('Pressure %.0f Torr, mole fraction %.3f' % (pressure, fraction))
print('Diffusivity at 273.15 K, 760 Torr: %.1f cm2/s' % D_ref)
print('Boundary layer: %.1f cm' % layer)
print('Solid atomic density: %.1e cm^-3' % solid_density)
print('Parallel crossover: %.1f K' % T_par)
print('Each site rate there: %.3f nm/min' % site_rates(b_par)[0])
print('Half-height of bend, surface rate alone: %.0f and %.0f K'
      % (1 / (kB * (b_par + half)), 1 / (kB * (b_par - half))))
print('Series crossover: %.1f K' % T_ser)
print('Transport rate there: %.1f nm/min' % transport(b_ser))
print('First inflection: %.1f K' % T_inf1)
print('Second inflection: %.1f K' % T_inf2)

print('Columns: T (K), rate (nm/min), apparent barrier (eV),')
print(' low-barrier site share, transport resistance share,')
print(' curvature by differences, by formula (eV^2)')
for T in (700.0, T_par, T_inf1, 1000.0, T_ser, 1250.0, 1650.0):
    b = beta_of(T)
    Eapp, curv = network_law(b)
    numeric = bend(log_film, b)
    assert abs(numeric - curv) < 1e-6
    assert abs(slope(log_film, b) + Eapp) < 1e-6
    wa = weights(1, np.log(site_rates(b)))[0]
    vg = weights(-1, [log_surface(b), np.log(transport(b))])[1]
    print('%7.1f %9.3f %7.4f %7.4f %7.4f %8.4f %8.4f'
          % (T, film(b), Eapp, wa, vg, numeric, curv))

Es, cs, Eg, cg = parts(b_ser)
k_par, k_ser = bend(log_film, b_par), bend(log_film, b_ser)
print('At series crossover: surface barrier %.4f eV' % Es)
print(' transport local barrier %.4f eV' % Eg)
print(' minus variance %.4f eV^2' % (-(Es - Eg)**2 / 4))
print(' mean own curvature %.4f eV^2' % ((cs + cg) / 2))

top = minimize_scalar(lambda T: -bend_T(T), bounds=(700, 950),
                      method='bounded')
low = minimize_scalar(bend_T, bounds=(1000, 1300), method='bounded')
gap_par, gap_ser = 2 * np.sqrt(-top.fun), 2 * np.sqrt(-low.fun)
assert abs(gap_par / (E_b - E_a) - 1) < 0.03
assert abs(gap_ser / (Es - Eg) - 1) < 0.03
print('Largest curvature %.4f eV^2 at %.0f K' % (-top.fun, top.x))
print(' barrier gap recovered from it: %.3f eV' % gap_par)
print('Lowest curvature %.4f eV^2 at %.0f K' % (low.fun, low.x))
print(' barrier gap recovered from it: %.3f eV' % gap_ser)
to_plot = 1 / (1000 * kB)**2 * 1e12 / 1e12 / np.log(10)
# x = 1000/T gives beta = x/(1000 kB)
x_par = 1000 / T_par
plot_bend = bend(lambda x: np.log10(film(x / (1000 * kB))), x_par)
assert abs(plot_bend - k_par * to_plot) < 1e-3
print('Parallel bend on log10 R against 1000/T: %.2f K^2' % plot_bend)

# ---- Sizes of neglected effects ----
order = 0.5
theta = film(b_ser, order) / transport(b_ser)
den = 1 - theta + order * theta
vg = order * theta / den
half_formula = ((1 - vg) * cs + vg * cg
                - vg * (1 - vg) * (Es - Eg)**2 / den)
half_order = bend(lambda b: np.log(film(b, order)), b_ser)
assert abs(half_order - half_formula) < 1e-6

feed = 3000.0                       # nm/min if all precursor deposited
u = film(b_ser) / feed
phi = u / np.expm1(u)
Eapp = network_law(b_ser)[0]
plug_formula = phi * k_ser + phi * (1 - u - phi) * Eapp**2
plug = bend(lambda b: np.log(-feed * np.expm1(-film(b) / feed)), b_ser)
assert abs(plug - plug_formula) < 1e-6

surface_bend = bend(log_surface, b_par)
arrival = bend(lambda b: log_surface(b)
               + np.log((1 / (kB * b))**-0.5), b_par)
assert abs(arrival - surface_bend + 0.5 / b_par**2) < 1e-6

spread = 0.05                       # eV, Gaussian spread of barrier E_b
nodes, gw = np.polynomial.hermite_e.hermegauss(24)


def log_spread(b):
    e = E_b + spread * nodes
    ref = gw @ np.exp(-(e - E_b) * b_ref)
    many = gw @ np.exp(-(e - E_b) * b) / ref
    ra, rb = site_rates(b)
    return np.log(ra + rb * many)


disorder = bend(log_spread, b_par)
ra, rb = site_rates(b_par)
rb *= np.exp(spread**2 * (b_par**2 - b_ref**2) / 2)
E_loc = E_b - spread**2 * b_par
disorder_formula = law(1, np.log([ra, rb]), [E_a, E_loc],
                       [0.0, spread**2])[1]
assert abs(disorder - disorder_formula) < 1e-6

offset = 10.0                       # K, thermometer reads too low
b_read = beta_of(T_par - offset)
a = kB * offset
misread = bend(lambda b: log_surface(b / (1 + a * b)), b_read)
stretch = 1 + a * b_read
misread_formula = (surface_bend / stretch**4
                   + (E_a + E_b) / 2 * 2 * a / stretch**3)
assert abs(misread - misread_formula) < 1e-6

cross_section = 0.5                 # nm2, rough collision cross-section
free_path = (const.k * T_ser / (np.sqrt(2) * cross_section * 1e-18
             * pressure * const.torr))
knudsen = free_path / (layer * 1e-2)
assert knudsen < 0.01

print('Neglected effects, series crossover (base %.4f eV^2):' % k_ser)
print(' surface order %.1f: %.4f eV^2' % (order, half_order))
print(' plug-flow feed %.0f nm/min: %.4f eV^2' % (feed, plug))
print(' mean free path / layer: %.1e (cross-section %.1f nm2)'
      % (knudsen, cross_section))
print('Neglected effects, parallel crossover (base %.4f eV^2):'
      % surface_bend)
print(' T^-1/2 arrival factor: %.4f eV^2' % arrival)
print(' barrier spread %.2f eV: %.4f eV^2' % (spread, disorder))
print(' thermometer %.0f K low: %.4f eV^2' % (offset, misread))
print(' gas transport in series: %.4f eV^2' % k_par)
print('success')
```

Running it gives:

```
Largest error, three-channel tests: 9.1e-11 (eV, eV^2)
Integrated variance, parallel: 1.5000 eV
Integrated variance, series: 1.5000 eV
Barrier span of these channels: 1.5000 eV
Site barriers: 1.0 and 2.0 eV
Site rates at 900 K: 3.0 and 10.0 nm/min
Pressure 20 Torr, mole fraction 0.004
Diffusivity at 273.15 K, 760 Torr: 0.6 cm2/s
Boundary layer: 2.0 cm
Solid atomic density: 5.0e+22 cm^-3
Parallel crossover: 823.1 K
Each site rate there: 0.900 nm/min
Half-height of bend, surface rate alone: 732 and 941 K
Series crossover: 1099.1 K
Transport rate there: 1099.2 nm/min
First inflection: 943.7 K
Second inflection: 1525.1 K
Columns: T (K), rate (nm/min), apparent barrier (eV),
 low-barrier site share, transport resistance share,
 curvature by differences, by formula (eV^2)
  700.0     0.082  1.0772  0.9227  0.0001   0.0712   0.0712
  823.1     1.796  1.4971  0.5000  0.0020   0.2453   0.2453
  943.7    36.987  1.7904  0.1418  0.0377  -0.0000  -0.0000
 1000.0   125.248  1.6963  0.0763  0.1223  -0.3085  -0.3085
 1099.1   549.588  1.0214  0.0282  0.5000  -0.8862  -0.8862
 1250.0  1112.803  0.2351  0.0080  0.9193  -0.2624  -0.2624
 1650.0  1488.957  0.1089  0.0009  0.9988   0.0108   0.0108
At series crossover: surface barrier 1.9718 eV
 transport local barrier 0.0710 eV
 minus variance -0.9032 eV^2
 mean own curvature 0.0171 eV^2
Largest curvature 0.2455 eV^2 at 820 K
 barrier gap recovered from it: 0.991 eV
Lowest curvature -0.8867 eV^2 at 1102 K
 barrier gap recovered from it: 1.883 eV
Parallel bend on log10 R against 1000/T: 14.34 K^2
Neglected effects, series crossover (base -0.8862 eV^2):
 surface order 0.5: -1.2744 eV^2
 plug-flow feed 3000 nm/min: -0.8972 eV^2
 mean free path / layer: 4.0e-04 (cross-section 0.5 nm2)
Neglected effects, parallel crossover (base 0.2500 eV^2):
 T^-1/2 arrival factor: 0.2475 eV^2
 barrier spread 0.05 eV: 0.2339 eV^2
 thermometer 10 K low: 0.2406 eV^2
 gas transport in series: 0.2453 eV^2
success
```
